## Universal Hamiltonian and mesoscopic Stoner staircase

### Premises and conventions

A closed quantum dot has mean orbital level spacing $D$ and Thouless energy $E_T=gD$, where $g$ is the Thouless conductance. The following premises are used.

1. Spin–orbit coupling and Zeeman energy are neglected, so the Hamiltonian is invariant under spin rotations.
2. The one-body problem within $E_T$ of the Fermi energy is represented by a real symmetric $M\times M$ matrix $h$ in a basis of $M$ localized reference states $r$. The number $M$ is of order $g$, so $M\to\infty$ when $g\to\infty$.
3. The matrix $h$ belongs to the Gaussian orthogonal ensemble: its probability density depends on $\mathrm{tr}\,h^2$.
4. A fixed number $K$ of levels near the Fermi energy is active. The other levels are frozen, and their mean field is contained in $h$. The symbol $N$ counts electrons in active levels.

Let $c_{r\sigma}$ annihilate an electron of spin $\sigma$ in state $r$. The eigenvectors of $h$ form the rows of an orthogonal matrix $O$, and the orbital operators are $a_{\alpha\sigma}=\sum_r O_{\alpha r}c_{r\sigma}$. Because $\mathrm{tr}\,h^2$ does not change under $h\to RhR^T$ with orthogonal $R$, the matrix $O$ is uniformly (Haar) distributed over the orthogonal group and independent of the eigenvalues $e_\alpha$. Fixing the eigenvalues therefore leaves averages over $O$ unchanged.

A spin-independent two-body interaction reads

$$H_{\rm int}=\frac12\sum_{\alpha\beta\gamma\delta}\sum_{\sigma\sigma'}V_{\alpha\beta\gamma\delta}\,a^\dagger_{\alpha\sigma}a^\dagger_{\beta\sigma'}a_{\gamma\sigma'}a_{\delta\sigma}.$$

### Step 1: the invariant part of the interaction

Let $\overline V_{\alpha\beta\gamma\delta}$ be the average over $O$. Since $RO$ has the same distribution as $O$, the tensor $\overline V$ is unchanged when all four indices are rotated by the same orthogonal $R$. Three choices of $R$ fix its form.

**Sign changes.** Reversing the sign of one orbital multiplies an element by $-1$ if that orbital occurs an odd number of times among the indices. Such elements vanish. The indices must therefore be equal in pairs.

**Permutations.** Exchanging orbitals shows that the elements depend on the pairing pattern and not on the labels. For $\alpha\neq\beta$ write

$$\overline V_{\alpha\beta\beta\alpha}=A,\qquad \overline V_{\alpha\beta\alpha\beta}=B,\qquad \overline V_{\alpha\alpha\beta\beta}=C.$$

**Rotation by an angle $\theta$ in the plane of two orbitals.** With $v=\overline V_{\alpha\alpha\alpha\alpha}$, invariance requires

$$v=(\cos^4\theta+\sin^4\theta)\,v+2\cos^2\theta\sin^2\theta\,(A+B+C).$$

Because $1-\cos^4\theta-\sin^4\theta=2\cos^2\theta\sin^2\theta$, this gives $v=A+B+C$. All elements are thus contained in

$$\overline V_{\alpha\beta\gamma\delta}=A\,\delta_{\alpha\delta}\delta_{\beta\gamma}+B\,\delta_{\alpha\gamma}\delta_{\beta\delta}+C\,\delta_{\alpha\beta}\delta_{\gamma\delta}.$$

### Step 2: why the remainder drops out at large $g$

The average describes an individual dot if the deviations from it vanish as $M\to\infty$. This is now shown for an interaction with a uniform, capacitive part $u$ and a contact part $U>0$, that is $v_{rs}=u+U\delta_{rs}$ between reference states. Its matrix elements are

$$V_{\alpha\beta\gamma\delta}=u\,\delta_{\alpha\delta}\delta_{\beta\gamma}+U Q_{\alpha\beta\gamma\delta},\qquad Q_{\alpha\beta\gamma\delta}=\sum_r O_{\alpha r}O_{\beta r}O_{\gamma r}O_{\delta r}.$$

The uniform part does not fluctuate, by orthogonality of the rows of $O$. For the contact part, take first $Q_{\alpha\alpha\alpha\alpha}=\sum_r x_r^4$, where $x$ is a row of $O$ and hence uniformly distributed on the unit sphere in $M$ dimensions.

A vector of $M$ independent standard Gaussian variables has the form $\rho x$, with $\rho$ independent of $x$ and $\langle\rho^{2k}\rangle=M(M+2)\cdots(M+2k-2)$. Dividing Gaussian moments by these radial moments gives

$$\langle x_r^4\rangle=\frac{3}{M(M+2)},\qquad \langle x_r^8\rangle=\frac{3\cdot5\cdot7}{M(M+2)(M+4)(M+6)},$$

$$\langle x_r^4x_s^4\rangle=\frac{3^2}{M(M+2)(M+4)(M+6)}\quad(r\neq s).$$

The mean is therefore $\langle Q_{\alpha\alpha\alpha\alpha}\rangle=3/(M+2)$. The variance is

$$\Delta^2=\frac{3\cdot5\cdot7+3^2(M-1)}{(M+2)(M+4)(M+6)}-\frac{3^2}{(M+2)^2}=\frac{4!\,(M-1)}{(M+2)^2(M+4)(M+6)}.$$

The tensor $Q$ is symmetric in all indices, so its three coefficients are equal, and each is $1/(M+2)$. Hence

$$A=u+\frac{U}{M+2},\qquad B=C=\frac{U}{M+2}>0.$$

The other elements are bounded through the quartic form $Q[w]=\sum_r(\sum_\alpha w_\alpha O_{\alpha r})^4$. For a unit vector $w$ it has the same distribution as $Q_{\alpha\alpha\alpha\alpha}$; for general $w$ its standard deviation is $|w|^4\Delta$. With $\hat e_\alpha$ the unit vector of orbital $\alpha$, polarization of the symmetric form gives

$$Q_{\alpha\beta\gamma\delta}=\frac{1}{2^4\,4!}\sum_{s_i=\pm1}s_1s_2s_3s_4\;Q[s_1\hat e_\alpha+s_2\hat e_\beta+s_3\hat e_\gamma+s_4\hat e_\delta].$$

Each vector in this sum has length at most 4. By the triangle inequality for standard deviations, every element of $Q$ has a standard deviation of at most $(4^4/4!)\,\Delta$.

Now let $M\to\infty$ with $B=U/(M+2)$ held fixed. The standard deviation of an interaction element, divided by $B$, is at most $(4^4/4!)(M+2)\Delta$, and $(M+2)\Delta$ tends to zero as $\sqrt{4!/M}$. The $K$ active levels produce a finite number of terms, and each product of four fermion operators has norm at most one. The deviation of $H_{\rm int}$ from its average thus vanishes in mean square as $g\to\infty$.

### Step 3: from invariant tensors to $N$, $\mathbf S$ and $T$

Insert $\overline V$ into $H_{\rm int}$ and treat the three terms in turn.

**Charge.** Anticommutation gives

$$\frac A2\sum_{\alpha\beta\sigma\sigma'}a^\dagger_{\alpha\sigma}a^\dagger_{\beta\sigma'}a_{\beta\sigma'}a_{\alpha\sigma}=\frac A2\,(N^2-N).$$

**Exchange.** Define $R_{\sigma\sigma'}=\sum_\alpha a^\dagger_{\alpha\sigma}a_{\alpha\sigma'}$. Moving $a_{\alpha\sigma'}$ to the left of $a^\dagger_{\beta\sigma'}$ yields

$$\sum_{\alpha\beta\sigma\sigma'}a^\dagger_{\alpha\sigma}a^\dagger_{\beta\sigma'}a_{\alpha\sigma'}a_{\beta\sigma}=2N-\sum_{\sigma\sigma'}R_{\sigma\sigma'}R_{\sigma'\sigma}.$$

The total spin, in units of $\hbar$, is $\mathbf S=\frac12\sum_{\sigma\sigma'}\boldsymbol\tau_{\sigma\sigma'}R_{\sigma\sigma'}$ with Pauli matrices $\boldsymbol\tau$. Their completeness relation,

$$\boldsymbol\tau_{ab}\cdot\boldsymbol\tau_{cd}=2\delta_{ad}\delta_{bc}-\delta_{ab}\delta_{cd},$$

gives $\mathbf S^2=\frac14\left(2\sum_{\sigma\sigma'}R_{\sigma\sigma'}R_{\sigma'\sigma}-N^2\right)$. The exchange term is therefore

$$\frac B2\left(2N-\frac{N^2}{2}-2\mathbf S^2\right)=B\left(N-\frac{N^2}{4}-\mathbf S^2\right).$$

**Pairing.** Equal spins drop out because $(a^\dagger_{\alpha\sigma})^2=0$. The two opposite-spin contributions are equal, so

$$\frac C2\sum_{\alpha\gamma\sigma\sigma'}a^\dagger_{\alpha\sigma}a^\dagger_{\alpha\sigma'}a_{\gamma\sigma'}a_{\gamma\sigma}=C\,T^\dagger T,\qquad T=\sum_\alpha a_{\alpha\downarrow}a_{\alpha\uparrow}.$$

Add the one-body energy $\sum_\alpha e_\alpha n_\alpha-wN$, where $n_\alpha$ includes both spins and $w$ is the energy shift set by a gate. With $E_c>0$ assumed, define

$$E_c=\frac A2-\frac B4,\qquad N_0=\frac{w+A/2-B}{2E_c},\qquad J=B,\qquad \lambda=C.$$

Completing the square in $N$ and dropping the constant $-E_cN_0^2$ gives the **universal Hamiltonian**

$$H=\sum_\alpha e_\alpha n_\alpha+E_c(N-N_0)^2-J\,\mathbf S^2+\lambda\,T^\dagger T.$$

In this convention $E_c$ multiplies $(N-N_0)^2$ without a factor $\frac12$.

If the ensemble is instead invariant under complex unitary rotations, it is also invariant under independent phase changes $a_{\alpha\sigma}\to e^{i\chi_\alpha}a_{\alpha\sigma}$. These leave the charge and exchange terms unchanged but multiply the terms of $T^\dagger T$ with $\alpha\neq\gamma$ by phases, so that $\lambda=0$. The staircase below is derived for $\lambda=0$.

### Step 4: the lowest energy for a given spin

Each orbital contributes its own spin operator to $\mathbf S$, and that operator conserves $n_\alpha$. Hence $n_\alpha$ commutes with $\mathbf S^2$, and orbital energy and total spin can be specified together.

Take equidistant levels $e_k=kD$ with $k=1,\dots,K$; a common offset is absorbed in $N_0$. A multiplet of spin $S$ contains a state with $S_z=S$, which has

$$n_\uparrow=\frac N2+S,\qquad n_\downarrow=\frac N2-S.$$

Its orbital energy cannot lie below that of the determinant in which each spin species fills its lowest levels. In that determinant the lowest $n_\downarrow$ levels are doubly occupied and carry no spin, while the next $n_\uparrow-n_\downarrow$ levels hold parallel spins. The determinant therefore has total spin $S$, and it attains the bound. The minimum orbital energy is

$$D\left[\frac{n_\uparrow(n_\uparrow+1)}2+\frac{n_\downarrow(n_\downarrow+1)}2\right]=D\left(\frac{N^2}{4}+\frac N2+S^2\right).$$

The lowest total energy at given $N$ and $S$ follows:

$$E(N,S)=E_c(N-N_0)^2+D\left(\frac{N^2}{4}+\frac N2\right)+F(S),$$

$$F(S)=DS^2-JS(S+1).$$

This holds for integer $S$ at even $N$ and for half-odd $S$ at odd $N$, up to $S_{\max}=\min(N/2,\,K-N/2)$.

### Step 5: the staircase

Raising the spin by one changes the energy by

$$F(S+1)-F(S)=D(2S+1)-2J(S+1).$$

For $J<D$ this difference increases with $S$, so the ground-state spin rises past $S$ when the difference changes sign. The steps lie at

$$\left.\frac JD\right|_{S\to S+1}=\frac{2S+1}{2S+2}.$$

| Parity of $N$ | Step in $S$ | $J/D$ at the step |
|---|---|---|
| even | $0\to1$ | $1/2$ |
| odd | $1/2\to3/2$ | $2/3$ |
| even | $1\to2$ | $3/4$ |
| odd | $3/2\to5/2$ | $4/5$ |
| even | $2\to3$ | $5/6$ |

Completing the square shows the trend behind the steps:

$$F(S)=(D-J)(S-S_*)^2-\frac{J^2}{4(D-J)},\qquad S_*=\frac{J}{2(D-J)}.$$

The ground-state spin is the allowed value nearest to $S_*$, provided that value does not exceed $S_{\max}$. Since $S_*$ diverges as $J\to D$, the steps accumulate at the Stoner point $J=D$. For $J\ge D$ each increase of $S$ lowers the energy by at least $D$, and the spin reaches $S_{\max}$.

### Step 6: Coulomb-blockade peaks

Consider weak tunnelling, zero temperature and vanishing bias, with the reservoir chemical potential absorbed in $N_0$. A conductance peak between $N$ and $N+1$ electrons requires equal ground-state energies. For neighbouring $N$ the ground-state spins are the nearest integer and the nearest half-odd number to $S_*$. They differ by $\frac12$, as the addition of one electron requires.

Let $F_e$ and $F_o$ be the minima of $F$ for even and odd $N$. The addition energy, defined as the second difference $E(N+1)+E(N-1)-2E(N)$ of ground-state energies, is

$$\Delta_{e}=2E_c+\frac D2+2(F_o-F_e),\qquad \Delta_{o}=2E_c+\frac D2-2(F_o-F_e)$$

for even and odd $N$ respectively. The energy difference between $N+1$ and $N$ electrons contains $N_0$ as $-2E_cN_0$. Successive peaks are therefore separated by $\Delta_{e}/(2E_c)$ or $\Delta_{o}/(2E_c)$ on the $N_0$ axis.

Between $J/D=1/2$ and $J/D=2/3$ the ground-state spins are 1 and $\frac12$, so

$$F_e=D-2J,\qquad F_o=\frac{D-3J}{4},\qquad 2(F_o-F_e)=\frac{5J-3D}{2}.$$

The even–odd alternation vanishes in this interval at $J/D=3/5$.

### Numerical illustration: a platinum grain in a gate oxide

A platinum grain embedded in a gate oxide is represented by the model above, with spin–orbit coupling neglected, equidistant levels and $\lambda=0$. The assumed parameters are $D=$ 2 meV, $J/D=$ 0.6 and $E_c=$ 20 meV. The results are those of the model.

The exchange energy is $J=$ 1.20 meV, and $S_*=$ 0.750. For even $N$ the nearest integer is $S=1$: the ground state is a triplet. For odd $N$ the nearest half-odd value is $S=\frac12$.

For even $N$, the lowest singlet lies above the triplet by

$$F(0)-F(1)=2J-D,$$

which is 0.400 meV, or 4.64 K after division by $k_B$. The lowest quintet lies higher, at $3D-4J=$ 1.20 meV above the triplet. Another orbital configuration with $S=1$ costs at least $D$, since orbital energies change in multiples of $D$. The singlet is therefore the lowest excitation at fixed $N$.

The values $S=1$ and $S=\frac12$ are equally far from $S_*$, at a distance of 0.250, so $F_e=F_o$. Both addition energies equal $2E_c+D/2=$ 41.0 meV, and the peaks are evenly spaced by 1.025 on the $N_0$ axis. At $J=0$, with the same $D$ and $E_c$, the addition energies would alternate between $2E_c+D=$ 42.0 meV for even $N$ and $2E_c=$ 40.0 meV for odd $N$. In this model grain, the exchange interaction produces a spin-one ground state for even $N$ and removes the alternation of the peak spacings.